# Thermopower of graphene with short-range scatterers and with charged impurities

## The problem

Graphene has the bands $E=\pm vk$, with fourfold degeneracy from spin and valley. Its carriers scatter elastically, weakly enough for the Boltzmann equation and the Born approximation.

(a) For short-range scatterers $\tau=C/|E|$. Show that the thermopower $S$ vanishes at every doping.

(b) For unscreened charged impurities $\tau=A|E|$. Find $S$ as a function of doping, and evaluate it for graphene on TiO2 at 77 K.

The algebra uses atomic units with $k_B$ retained, and the electron has charge $-1$. Thermopowers then come out in units of $k_B/e=86.17\ \mu$V/K. Let $f$ be the Fermi function, $f'$ its energy derivative, $\eta=\mu/k_BT$ and $x=(E-\mu)/k_BT$. The doping is $n=n_e-n_h$, electrons minus holes.

## The transport formula

Let a field $\mathcal E$ and a temperature gradient act along $x$. The steady Boltzmann equation gives

$$\delta f=-\tau v_x(-f')\left[\mathcal E+\partial_x\mu+\frac{E-\mu}{T}\,\partial_xT\right].$$

The first term comes from the force $-\mathcal E$ on an electron, the other two from the position dependence of $f$. Multiplying by $-v_x$ and summing over states gives the current

$$J=\int dE\,\sigma(E)(-f')\left[\mathcal E^*+\frac{E-\mu}{T}\,\partial_xT\right],\qquad \mathcal E^*=\mathcal E+\partial_x\mu .$$

Here $\sigma(E)=\tfrac12v^2D(E)\tau(E)$, since $v_x^2$ averages to $v^2/2$ over directions. The density of states is $D=2|E|/(\pi v^2)$, so $\sigma(E)=|E|\tau/\pi$. The thermopower is defined by $\mathcal E^*=S\,\partial_xT$ at $J=0$:

$$S=-\frac1T\,\frac{\int dE\,(E-\mu)\,\sigma(E)(-f')}{\int dE\,\sigma(E)(-f')} .$$

## A tempting solution of part (a)

Take an electron-doped sheet. Its carriers are electrons in the conduction band, so integrate from $E=0$ upwards. With $\tau=C/|E|$, $\sigma(E)=C/\pi$ is constant and cancels. In the variable $x$ the lower limit is $-\eta$, $f=1/(e^x+1)$, and the denominator is

$$\int_{-\eta}^{\infty}\left(-\frac{df}{dx}\right)dx=\frac1{1+e^{-\eta}} .$$

Integration by parts gives the numerator:

$$\int_{-\eta}^{\infty}x\left(-\frac{df}{dx}\right)dx=-\frac{\eta}{1+e^{-\eta}}+\ln(1+e^{\eta}) .$$

Hence

$$S_c=-k_B\left[(1+e^{-\eta})\ln(1+e^{\eta})-\eta\right].$$

For $\eta\gg1$ this is about $-k_B(1+\eta)e^{-\eta}$. The conclusion would be that $S$ vanishes only in the heavily doped limit, and that at neutrality it equals $-2\ln2\,k_B$, or $-119\ \mu$V/K.

## Where it fails

The integrals are correct, but they describe one band. At neutrality the two bands are mirror images: reversing the sign of $E$ exchanges electrons and holes and reverses $S$. A neutral sheet with equal scattering in both bands must therefore have $S=0$, not $-119\ \mu$V/K.

Hole doping exposes the fault further. For $\eta\to-\infty$ the formula gives $S_c\to-k_B(1+|\eta|)$, a negative thermopower that grows as more holes are added.

The missing current flows in the valence band. The factor $-f'$ selects states within a few $k_BT$ of $\mu$, whichever band they belong to. Dropping the valence band cuts this window at $E=0$ and creates an asymmetry that the sheet does not have.

## Part (a) with both bands

**The scattering law.** In-band spinors $(1,e^{i\varphi})/\sqrt2$ whose directions differ by $\theta$ have squared overlap $(1+\cos\theta)/2$. Since $\delta f$ varies as the cosine of the direction of motion, a collision through $\theta$ relaxes it by the fraction $1-\cos\theta$ on average. The golden rule for $n_i$ scatterers per area is

$$\frac1\tau=2\pi n_i\int\frac{d^2k'}{(2\pi)^2}\,|V(q)|^2\,\frac{1+\cos\theta}{2}\,(1-\cos\theta)\,\delta(E'-E).$$

The radial integral gives $|E|/(2\pi v^2)$, and the angular factors combine to $\tfrac12\sin^2\theta$:

$$\frac1\tau=\frac{n_i|E|}{v^2}\left\langle|V(q)|^2\,\frac{\sin^2\theta}{2}\right\rangle_\theta,\qquad q=2k\sin\frac\theta2 .$$

A short-range scatterer has $V(q)=V_0$. It is short compared with the carrier wavelength, but smooth enough on the atomic scale not to mix the valleys. The average is $V_0^2/4$, so with $n_s$ such scatterers per area

$$\tau=\frac{C}{|E|},\qquad C=\frac{4v^2}{n_sV_0^2}.$$

The Born rate contains $|V_0|^2$, so $C$ is the same in both bands.

**The thermopower.** Now $\sigma(E)=C/\pi$ at all energies, and

$$S=-k_B\,\frac{\int_{-\infty}^{\infty}x\,(-df/dx)\,dx}{\int_{-\infty}^{\infty}(-df/dx)\,dx}.$$

The weight $-df/dx=1/[4\cosh^2(x/2)]$ is even in $x$. The numerator is therefore zero and the denominator is one, whatever $\mu$ and $T$ are. Thus $S=0$ at every doping. In terms of bands, the valence part of the numerator is minus the conduction part.

The Boltzmann picture needs $k\ell\gg1$, where $\ell=v\tau$. In the Born approximation $k\ell=|E|\tau=C$ does not depend on energy, so at this level the condition does not get worse towards neutrality. Self-consistent broadening of the states lowers the effective $k\ell$ by about 1.5 for each factor of ten by which $|E|$ falls, which matters for $C$ of order 10 but not for $C$ in the hundreds.

**Beyond the Born approximation.** Repeated scattering by one centre replaces $V_0$ by $V_0/(1-V_0G)$, with

$$\mathrm{Re}\,G=\int\frac{d^2k}{(2\pi)^2}\,\frac{E}{E^2-v^2k^2}=-\frac{E}{4\pi v^2}\ln\frac{W^2-E^2}{E^2},$$

where $W$ is the band cutoff and the integral is a principal value. To first order in $V_0$, and for $|E|\ll W$,

$$\sigma(E)\propto1+\frac{V_0E}{2\pi v^2}\ln\frac{W^2}{E^2}.$$

This is no longer constant. For $V_0=50$ eV Å$^2$, $W=7$ eV and $10^{12}$ scatterers per cm$^2$, the full expression gives $S=-2.0\ \mu$V/K at $n=10^{12}$ cm$^{-2}$ and 77 K, although the Born value of $k\ell$ is as large as 693. The size depends on the cutoff: for a scatterer that is smooth on the atomic scale, the effective $W$ is of order $v$ divided by its range, which weakens this term. A finite range also makes $V(q)$ fall with $q$, and this adds a negative $S$ for electrons already in the Born approximation, whatever the sign of $V_0$. For $V(q)=V_0e^{-q^2a^2/2}$ with the same $V_0$, scattering to all orders gives $-1.6$, $-2.1$ and $-3.4\ \mu$V/K for $a=5$, 8 and 12 Å. For the point scatterer, $S$ at first order has the sign opposite to that of $V_0$, because for $V_0>0$ this $\sigma(E)$ rises with $E$ when $|E|\ll W$. The vanishing is thus a result of the Born approximation, and it needs a range much shorter than the carrier wavelength.

## Part (b): the thermopower

For a bare charge $V(q)=2\pi/(\kappa q)$, where $\kappa$ is the effective permittivity. With $q^2=2k^2(1-\cos\theta)$,

$$|V|^2\,\frac{\sin^2\theta}{2}=\frac{4\pi^2}{\kappa^2}\,\frac{(1-\cos\theta)(1+\cos\theta)}{4k^2(1-\cos\theta)}=\frac{\pi^2}{\kappa^2k^2}(1+\cos\theta),$$

whose average is $\pi^2/(\kappa^2k^2)$. Using $k^2=E^2/v^2$ and $\alpha=1/(\kappa v)$,

$$\frac1\tau=\frac{\pi^2n_i}{\kappa^2|E|}=\frac{\pi^2\alpha^2n_iv^2}{|E|},\qquad A=\frac1{\pi^2\alpha^2n_iv^2}.$$

Therefore $\sigma(E)=AE^2/\pi$, which is proportional to $(\eta+x)^2$. The odd moments of $-df/dx$ vanish, the zeroth is 1, and the second is

$$\int_{-\infty}^{\infty}x^2\left(-\frac{df}{dx}\right)dx=4\int_0^\infty\frac{x\,dx}{e^x+1}=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$

So $x(\eta+x)^2$ averages to $2\eta\pi^2/3$, and $(\eta+x)^2$ to $\eta^2+\pi^2/3$:

$$S=-k_B\,\frac{2\pi^2}{3}\,\frac{\eta}{\eta^2+\pi^2/3}.$$

The impurity density has cancelled, provided it is low enough that $k\ell=AE^2\gg1$ for the states that carry the current. The derivative with respect to $\eta$ vanishes at $|\eta|=\pi/\sqrt3=1.81$, where $|S|=\pi k_B/\sqrt3$, or $156\ \mu$V/K. In this model that maximum does not depend on temperature.

## Part (b): the doping

Counting electrons above $E=0$ and holes below it gives

$$n=\frac2\pi\left(\frac{k_BT}{v}\right)^2\left[F_1(\eta)-F_1(-\eta)\right],\qquad F_1(\eta)=\int_0^\infty\frac{u\,du}{e^{u-\eta}+1}.$$

Integration by parts shows that $F_1'(\eta)=\ln(1+e^\eta)$. The sum $F_1(\eta)+F_1(-\eta)$ then has the derivative $\ln(1+e^\eta)-\ln(1+e^{-\eta})=\eta$ and the value $\pi^2/6$ at $\eta=0$. Hence

$$F_1(\eta)+F_1(-\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6},$$

$$n=\frac2\pi\left(\frac{k_BT}{v}\right)^2\left[\frac{\eta^2}{2}+\frac{\pi^2}{6}-2F_1(-\eta)\right].$$

Together with $S(\eta)$ this gives $S(n)$ in parametric form. Two limits are explicit.

*High doping, $\eta\gg1$.* Here $\mu\approx v\sqrt{\pi n}$, and

$$S\approx-k_B\,\frac{2\pi^2}{3}\,\frac{k_BT}{v\sqrt{\pi n}} .$$

*Near neutrality.* The slope of $F_1(\eta)-F_1(-\eta)$ at zero is $2\ln2$, so $n\approx(4\ln2/\pi)(k_BT/v)^2\eta$. Since $S\approx-2k_B\eta$,

$$S\approx-k_B\,\frac{\pi v^2n}{2\ln2\,(k_BT)^2}.$$

In the Born approximation, hole doping reverses the sign of $S$.

## Graphene on TiO2 at 77 K

A large substrate permittivity weakens the carriers' own screening, which is why TiO2 suits the unscreened law. Take its permittivity as roughly $\epsilon=100$. For charges at the interface $\kappa=(1+\epsilon)/2=50.5$. With $v=10^6$ m/s, $\hbar v=6.582$ eV Å and $\alpha=0.0433$.

At $n=10^{12}$ cm$^{-2}$, $\mu=0.1160$ eV. With $k_BT=0.006635$ eV, $\eta=17.49$ and

$$S=-86.17\times6.580\times\frac{17.49}{305.9+3.3}=-32.1\ \mu\text{V/K}.$$

The high-doping formula gives $-32.2\ \mu$V/K. Other dopings give:

| $n$ (cm$^{-2}$) | $S$ ($\mu$V/K) |
|---|---|
| $5\times10^{9}$ | $-87$ |
| $2\times10^{10}$ | $-156$ |
| $10^{11}$ | $-96$ |
| $10^{12}$ | $-32.1$ |
| $10^{13}$ | $-10.2$ |

The last two values differ by a factor 3.15, close to the $\sqrt{10}$ of the high-doping law.

The table gives the ideal formula, and its low-doping rows need a clean sheet. With $5\times10^{12}$ impurities per cm$^2$, the density used below, $k\ell=A\mu^2$ is 34 at $n=10^{12}$ cm$^{-2}$, but only 3 at $10^{11}$ and 0.4 at $2\times10^{10}$, where the Boltzmann equation no longer holds. Since $k\ell\propto1/n_i$, reaching $k\ell=10$ at the maximum of $|S|$ would take fewer than about $2\times10^{11}$ impurities per cm$^2$.

The Born approximation also treats electrons and holes alike. In exact Coulomb scattering at $\alpha=0.0433$, a charge scatters the carriers it attracts about 12% more strongly than those it repels. If all the charges have one sign, the Boltzmann formula then gives $S$ of about $16\ \mu$V/K in magnitude at neutrality instead of zero, positive for charges that attract electrons. At $10^{12}$ cm$^{-2}$ this correction is negligible.

## How far the unscreened law holds

The estimates below are for $n=10^{12}$ cm$^{-2}$ and 77 K, unless another value is given.

**Screening.** Static screening by the carriers replaces $\kappa q$ by $\kappa q+2\pi P$, where $P=\partial n/\partial\mu$. At high doping $P=2\mu/(\pi v^2)$, so the screening wavevector is $2\pi P/\kappa=4\alpha k_F$, with $k_F=\mu/v$. At fixed doping it stays fixed while $E$ varies across the thermal window. On TiO2 it is $0.17k_F$, and $S$ falls in magnitude to $-26.4\ \mu$V/K. With $\kappa=2.5$ and all else equal, it is $3.5k_F$ and $S=-8.5\ \mu$V/K. A constant screening wavevector leaves out the rise of the carrier polarizability beyond $q=2k_F$, which changes the second value to $-9.0\ \mu$V/K and leaves the first at $-26.4\ \mu$V/K. The potential then depends more weakly on $q$ than the bare one, and the sheet moves towards part (a).

**Position of the charges.** Suppose the graphene lies at a height $h$, roughly 3 Å, above the oxide. Image charges make the interaction between carriers $(2\pi/q)(1-\beta e^{-2qh})$, with $\beta=(\epsilon-1)/(\epsilon+1)$. For small $qh$ and $\beta$ near 1 this is about $2\pi/(\kappa q)+4\pi h$. The second term is constant in $q$ and is not reduced by the substrate.

For charges on the oxide surface, the extra term strengthens the screening mainly by a factor independent of $q$. Such a factor changes $\tau$ but not its energy dependence. With the gap and this carrier screening included, the mobility for $5\times10^{12}$ impurities per cm$^2$ is 87,000 cm$^2$/Vs, against 16,400 cm$^2$/Vs for the ideal case without screening or gap. Yet $S=-29.2\ \mu$V/K stays within 10% of the ideal value. The mobility depends strongly on the rough permittivity: $\epsilon=200$ would make it 3.5 times larger, while $S$ would change only to $-30.6\ \mu$V/K.

For charges in the graphene plane, the constant term is part of the scattering potential itself. Its ratio to the Coulomb term at $q=k_F=0.0176$ Å$^{-1}$ is $2\kappa hk_F=5.3$. These charges act mostly as short-range scatterers, and the Born approximation gives $S=-3.4\ \mu$V/K. They are too strong for that approximation, however. Summing the scattering to all orders, with each charge smeared over 1 to 2 Å and with screening by transitions between the bands included, gives $-7$ to $-8\ \mu$V/K for charges that repel electrons, and between about 0 and $-3\ \mu$V/K for charges that attract them, depending on the form of the smearing.

**Acoustic phonons.** Classical thermal strain gives a rate proportional to $|E|$, as in part (a). Write $1/\tau=a/|E|+b|E|$. Then $\sigma(E)\propto E^2/(a+bE^2)$, and

$$\frac{d\ln\sigma}{dE}=\frac2E-\frac{2bE}{a+bE^2}=\frac{2}{E(1+r)},\qquad r=\frac{bE^2}{a}.$$

Expanding $\sigma(E)$ to first order about $\mu$ in the formula for $S$ gives $S\approx-(\pi^2/3)k_B^2T\,d\ln\sigma/dE$. The short-range part therefore divides the high-doping $S$ by $1+r$, where $r$ is the ratio of the two rates at $\mu$. For rough phonon parameters and charges on the oxide, $r=7.6\times10^{-5}/6.5\times10^{-4}=0.12$. This predicts $-29.2/1.12=-26.1\ \mu$V/K, and direct integration also gives $-26.1\ \mu$V/K. At 77 K the quantum correction to the classical strain lowers the phonon rate by about 4%, which shifts $S$ by no more than about $0.3\ \mu$V/K.

**Temperature of use.** Polar vibrations of the oxide surface also scatter carriers. For one mode at roughly 0.045 eV, without screening or gap, the estimated $\hbar/\tau$ is $6.5\times10^{-5}$ eV at 77 K but $1.0\times10^{-2}$ eV at 300 K. In rutile most of the coupling belongs to a mode near 0.09 eV instead, which lowers the 300 K estimate to between about $2\times10^{-3}$ and $3\times10^{-3}$ eV, depending on the crystal direction. That is still comparable with the ideal impurity value, $3.5\times10^{-3}$ eV at 77 K. The table should not be carried over to room temperature by rescaling $T$.

**Uneven doping.** The random charges also shift the local Dirac point. Near the maximum of $|S|$, at $n=1.9\times10^{10}$ cm$^{-2}$, the estimated rms shift is 0.031 eV against $\mu=0.012$ eV, so a uniform-sheet maximum cannot be relied on there. At $10^{12}$ cm$^{-2}$ the shift is 0.016 eV against 0.116 eV. These estimates leave out screening by transitions between the bands, which lowers the shifts by 10 to 20%.

**A real sheet.** The chosen impurity density describes a dirty interface, and the permittivity of TiO2 depends on direction and temperature. Of the effects sized here for this doping and 77 K, the position of the charges matters most: moving them from the oxide surface into the graphene plane reduces $|S|$ from 29 to less than 10 $\mu$V/K, by an amount that depends on their sign. Phonon drag and collisions between carriers are left out, so these values are estimates of the diffusive part of $S$. The numerical output lists the parameters and the remaining values.

## Table of computed values

```
kB/e = 86.173 uV/K
velocity = 1.0e+06 m/s; hbar v = 6.582 eV A
T = 77 K; kT = 0.006635 eV
TiO2 static permittivity (rough) = 100
kappa = 50.5; alpha = 0.0433
charged impurities = 5.0e+12 cm^-2
short-range: largest |S| in tests = 5.6e-14 kB/e
short-range, conduction band only, mu=0: -119.46 uV/K
peak |S| = 156.30 uV/K at eta = 1.8138
peak: mu = 0.01204 eV, n = 1.925e+10 cm^-2
ideal charged impurities: n (cm^-2), mu (eV), S (uV/K)
  5e+09  0.00363  -86.51
  2e+10  0.01239  -156.23
  1e+11  0.03489  -96.37
  3e+11  0.06276  -57.82
  1e+12  0.11604  -32.08
  3e+12  0.20171  -18.59
  1e+13  0.36873  -10.19
all lines below: n = 1e12 cm^-2, 77 K unless stated
eta = 17.489; Mott-limit S = -32.248 uV/K
ideal S = -32.076 uV/K
ideal mobility = 16405 cm^2/Vs
k times mean free path, ideal = 33.6
S with carrier screening, no gap = -26.390 uV/K
S with carrier screening, kappa 2.5 = -8.532 uV/K
graphene-oxide gap (rough) = 3.0 A
S with gap, charges on oxide = -29.205 uV/K
mobility with gap = 87269 cm^2/Vs
mesh-doubling shift of that S = -4.8e-05 uV/K
S with gap, charges in graphene plane = -3.398 uV/K
acoustic: potential 18 eV, sound 2e+04 m/s (rough)
acoustic: sheet mass 7.6e-07 kg/m^2
S with gap and acoustic phonons = -26.093 uV/K
hbar/tau impurities, ideal = 3.458e-03 eV
hbar/tau impurities, with gap = 6.489e-04 eV
hbar/tau acoustic phonons = 7.587e-05 eV
surface phonon 0.045 eV, eps_inf 6.5 (rough)
hbar/tau surface phonons, 77 K = 6.546e-05 eV
hbar/tau surface phonons, 300 K = 1.028e-02 eV
rms potential at n = 1e12 = 0.0158 eV
rms potential at peak density = 0.0314 eV
short-range: V0 = 50 eV A^2, cutoff 7 eV
short-range: density = 1e+12 cm^-2
short-range: k times mean free path = 693
short-range S, multiple scattering = -2.003 uV/K
```
